**Product inhibition in acid-catalysed deprotection**

The program tests the law −(1+K) ln(1−x) − Kx = k h0 t, where x is the deprotected fraction, h0 the total acid density, k the catalytic constant and K = Ka P0 the binding parameter. Here Ka is the acid–product association constant and P0 the initial density of protected groups. The program asserts agreement with explicit binding and release kinetics in the dilute, fast-binding limit. Mass-action root finding confirms that the free acid exceeds h0/(1+Kx) by a relative amount of at most Ka h0/4 in the cases scanned. Further assertions cover the early and late limits, the apparent order, the inhibition factor, acid loss, native sites, shrinkage and the apparent activation energy. For K = 4 and k h0 = 0.100 s⁻¹, the output gives a conversion of 0.847 after 60 s, against 0.9975 without binding. It also sizes several neglected effects. One native binding site per protected group, added at fixed P0 = 3 nm⁻³, lowers x to 0.608, but a real film has no room for so many groups; a 1:1 copolymer with P0 near 2 nm⁻³ gives about 0.71. The law and all cases in the program assume that the acid is locally well mixed. This can fail for slow acid: with k = 2 nm³/s and D = 1 nm²/s, a separate lattice walk in which acid reacts only on its own site gives x ≈ 0.64 after 60 s.

## Verification by program

```python
"""Product inhibition in acid-catalysed deprotection of a resist.

Result under test:  -(1+K) ln(1-x) - K x = k h0 t
x  : deprotected fraction        h0 : total acid density (nm^-3)
k  : catalytic constant (nm^3/s) P0 : initial protected groups (nm^-3)
Ka : association constant of acid with product (nm^3);  K = Ka P0
tau = k h0 t.  The law needs Ka h0 << 1, fast binding, inactive bound acid
and well-mixed acid, which slow acid diffusion can prevent.
All material parameters are round, rough values for a post-exposure bake.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw
from scipy.stats import poisson

P0, h0, k, K, T, bake = 3.0, 0.05, 2.0, 4.0, 383.0, 60.0
Ka, rate0 = K / P0, k * h0
beta, tau = Ka * h0, rate0 * bake
kB = constants.k / constants.e          # eV/K


def law(x, K):
    """Reduced time k h0 t needed to reach conversion x."""
    return -(1 + K) * np.log1p(-x) - K * x


def conversion(tau, K):
    """Closed inverse of the law, principal Lambert branch."""
    if K == 0:
        return -np.expm1(-tau)
    a = K / (1 + K)
    return 1 + np.real(lambertw(-a * np.exp(-(tau + K) / (1 + K)))) / a


def integrate(speed, tau):
    """Conversion from direct integration of dx/dtau = speed(x)."""
    s = solve_ivp(lambda t, y: [speed(y[0])], (0, tau), [0.0],
                  method="DOP853", rtol=1e-11, atol=1e-13)
    assert s.success
    return s.y[0, -1]


def free_acid(h0, sites, Ka):
    """Free acid from mass action, solved for the bound density."""
    bound = brentq(lambda c: Ka * (h0 - c) * (sites - c) - c,
                   0, min(h0, sites), xtol=1e-15, rtol=1e-15)
    return h0 - bound


def kinetics(h0, k, kon, t_end):
    """Explicit binding and release; y = conversion, bound acid fraction."""
    koff = kon / Ka

    def rhs(t, y):
        x, b = y
        return [k * h0 * (1 - b) * (1 - x),
                kon * (1 - b) * (P0 * x - h0 * b) - koff * b]
    s = solve_ivp(rhs, (0, t_end), [0.0, 0.0], method="Radau",
                  rtol=1e-9, atol=1e-12, dense_output=True)
    assert s.success
    return lambda t: s.sol(t)[0]


def fitted_K(curve, t_end):
    """K from the ratio of the times to 90 and 50 percent conversion."""
    t5, t9 = [brentq(lambda t: curve(t) - x, 0, t_end) for x in (0.5, 0.9)]
    L5, L9 = np.log(2), np.log(10)
    R = t9 / t5
    return (R * L5 - L9) / ((L9 - 0.9) - R * (L5 - 0.5))


# --- main law against explicit binding kinetics in the dilute, fast limit
h_dil = 1e-4 * h0
dilute = kinetics(h_dil, rate0 / h_dil, 1e6, 120.0)
for t in (5.0, 20.0, 60.0, 100.0):
    assert abs(law(dilute(t), K) - rate0 * t) < 1e-3
    assert abs(dilute(t) - conversion(rate0 * t, K)) < 2e-5
double = kinetics(2 * h_dil, rate0 / h_dil, 1e6, 60.0)
assert abs(double(30.0) - dilute(60.0)) < 2e-5      # only h0*t matters
assert abs(fitted_K(dilute, 120.0) / K - 1) < 0.01

# --- universal bound on the free-acid approximation
for b in (0.01, beta, 1.0, 10.0):
    z = np.logspace(-2, 2, 401)
    excess = np.array([free_acid(b, s, 1.0) * (1 + s) / b - 1 for s in z])
    assert excess.min() > 0 and excess.max() <= b / 4 * (1 + 1e-8)
    assert excess.max() > 0.99 * b / 4
t_true = quad(lambda x: 1 / (k * free_acid(h0, P0 * x, Ka) * (1 - x)),
              0, 0.9)[0]
t_law = law(0.9, K) / rate0
assert t_law / (1 + beta / 4) < t_true < t_law

# --- limits, apparent order and inhibition factor


def speed(x):
    return (1 - x) / (1 + K * x)


small = 1e-3
assert abs(integrate(speed, small) - small + (1 + K) * small**2 / 2) < 2e-8
left = 1 - integrate(speed, 40.0)
assert abs(left / np.exp(-(40.0 + K) / (1 + K)) - 1) < 2e-4


def order(x):
    return 1 + K * (1 - x) / (1 + K * x)


def numeric_rate(s):
    return (conversion(s + 1e-3, K) - conversion(s - 1e-3, K)) / 2e-3


for s in (0.5, 2.0, 6.0):
    up, dn = s + 0.01, s - 0.01
    slope = np.log(numeric_rate(up) / numeric_rate(dn)) / np.log(
        (1 - conversion(up, K)) / (1 - conversion(dn, K)))
    assert abs(slope - order(conversion(s, K))) < 1e-3


def inhibition(x):
    return 1 + K * (1 + x / np.log1p(-x))


for x in (0.1, 0.5, 0.9):
    slow = quad(lambda y: 1 / speed(y), 0, x)[0]
    fast = quad(lambda y: 1 / (1 - y), 0, x)[0]
    assert abs(slow / fast - inhibition(x)) < 1e-8

# --- acid loss: total acid decays at rate loss, free or bound


def with_loss(K, loss, rate0, t):
    s = solve_ivp(lambda t, y: [rate0 * y[1] * (1 - y[0]) / (1 + K * y[0]),
                                -loss * y[1]], (0, t), [0.0, 1.0],
                  rtol=1e-10, atol=1e-12)
    assert s.success
    return s.y[0, -1]


loss = 0.005
x_loss = with_loss(K, loss, rate0, bake)
assert abs(x_loss - conversion(-rate0 * np.expm1(-loss * bake) / loss,
                              K)) < 1e-7


def loss_time(x, q):
    """Reduced time to x without binding, q = loss/(k h0)."""
    return -np.log1p(q * np.log1p(-x)) / q


def loss_ratio(q):
    return loss_time(0.9, q) / loss_time(0.5, q)


ratio = law(0.9, K) / law(0.5, K)
q = brentq(lambda q: loss_ratio(q) - ratio, 1e-5, 0.999999 / np.log(10))
for x in (0.5, 0.9):
    assert abs(with_loss(0, q * rate0, rate0,
                         loss_time(x, q) / rate0) - x) < 1e-7
assert loss_ratio(q / 2) < 0.95 * ratio        # dose exposes the mimic

# --- native binding sites, shrinkage, residual activity of bound acid
native, shrink, active = 1.0, 0.3, 0.05
x_native = integrate(lambda x: (1 - x) / (1 + K * (x + native)), tau)
assert abs(x_native - conversion(tau / (1 + K * native),
                                K / (1 + K * native))) < 1e-8


def shrinking_speed(x):
    crowding = 1 / (1 - shrink * x)
    return crowding * (1 - x) / (1 + K * crowding * x)


x_shrink = integrate(shrinking_speed, tau)
assert abs(x_shrink - conversion(tau, K - shrink)) < 1e-8
x_active = integrate(lambda x: speed(x) * (1 + active * K * x), tau)

# --- temperature
Ea, B = 1.0, 0.3                       # eV; binding enthalpy is -B


def at_temperature(temp):
    d = (1 / temp - 1 / T) / kB
    return rate0 * np.exp(-Ea * d), K * np.exp(B * d)


def half_time(temp):
    r, Kt = at_temperature(temp)
    return quad(lambda x: (1 + Kt * x) / (1 - x), 0, 0.5)[0] / r


E_num = (np.log(half_time(T + 0.1) / half_time(T - 0.1))
         / (1 / (T + 0.1) - 1 / (T - 0.1)) * kB)
M5 = np.log(2) - 0.5
E_app = Ea + B * K * M5 / (np.log(2) + K * M5)
assert abs(E_num - E_app) < 1e-4
r_hot, K_hot = at_temperature(T + 1)
x_hot = conversion(r_hot * bake, K_hot)

# --- finite binding strength and finite binding speed
D, capture = 1.0, 0.5                  # nm^2/s, nm
kon = 4 * np.pi * D * capture
real = kinetics(h0, k, kon, 120.0)
x_bake = conversion(tau, K)
x_eq = integrate(lambda x: free_acid(h0, P0 * x, Ka) / h0 * (1 - x), tau)
assert x_bake < x_eq < real(bake)

# --- counting noise of acid in a small cube
side = 10.0
N = h0 * side**3
sens = tau * speed(x_bake)             # dx / d ln h0
fd = (conversion(tau * 1.0001, K) - conversion(tau / 1.0001, K)) / (
    2 * np.log(1.0001))
assert abs(fd - sens) < 1e-6
counts = np.arange(0, 200)
weight = poisson.pmf(counts, N)
values = conversion(tau * counts / N, K)
mean = np.sum(weight * values)
spread = np.sqrt(np.sum(weight * (values - mean)**2))
assert abs(spread / (sens / np.sqrt(N)) - 1) < 0.1

# --- diffusion of free acid in a periodic pattern; bound acid immobile
pitch = 100.0


def pattern(n):
    dz = pitch / n
    acid = h0 * (1 + np.cos(2 * np.pi * np.arange(n) / n)) / 2

    def rhs(t, y):
        a, x = y[:n], y[n:]
        f = a / (1 + K * x)
        lap = (np.roll(f, 1) + np.roll(f, -1) - 2 * f) / dz**2
        return np.concatenate([D * lap, k * f * (1 - x)])
    s = solve_ivp(rhs, (0, bake), np.concatenate([acid, np.zeros(n)]),
                  rtol=1e-7, atol=1e-10)
    assert s.success
    assert abs(s.y[:n, -1].sum() / acid.sum() - 1) < 1e-8
    return s.y[n, -1], s.y[n + n // 2, -1]


coarse, fine = pattern(50), pattern(100)
assert max(abs(np.subtract(coarse, fine))) < 2e-3

# --- report
print(f"protected groups P0 = {P0:.1f} nm^-3")
print(f"total acid h0 = {h0:.2f} nm^-3")
print(f"catalytic constant k = {k:.1f} nm^3/s")
print(f"binding parameter K = {K:.1f}")
print(f"association constant Ka = {Ka:.3f} nm^3")
print(f"bake temperature = {T:.0f} K, time = {bake:.0f} s")
print(f"k h0 = {rate0:.3f} s^-1, reduced time = {tau:.2f}")
print(f"beta = Ka h0 = {beta:.4f}, bound beta/4 = {beta/4:.4f}")
for t in (10, 30, 60, 90):
    print(f"t = {t} s: x = {conversion(rate0*t, K):.4f}, "
          f"without binding {conversion(rate0*t, 0):.4f}")
print(f"free acid fraction at end of bake = {1/(1+K*x_bake):.4f}")
for x in (0.1, 0.5, 0.9):
    print(f"x = {x}: time = {law(x, K)/rate0:.2f} s, without binding "
          f"{law(x, 0)/rate0:.2f} s")
    print(f"  inhibition factor = {inhibition(x):.3f}, "
          f"apparent order = {order(x):.3f}")
print(f"late rate constant k h0/(1+K) = {rate0/(1+K):.4f} s^-1")
print(f"t90/t50 = {ratio:.3f}, without binding "
      f"{law(0.9, 0)/law(0.5, 0):.3f}")
print(f"K recovered, dilute fast kinetics = {fitted_K(dilute, 120):.3f}")
print(f"K recovered, example kinetics = {fitted_K(real, 120):.3f}")
print(f"loss rate mimicking t90/t50 = {q*rate0:.5f} s^-1")
print(f"its t90/t50 at doubled dose = {loss_ratio(q/2):.3f}")
print(f"t90 with exact equilibrium = {t_true:.2f} s")
print("Neglected effects, x at end of bake:")
print(f"reference law: {x_bake:.4f}")
print(f"exact binding equilibrium: {x_eq:.4f}")
print(f"D = {D:.1f} nm^2/s, capture radius = {capture:.1f} nm")
print(f"binding kon = {kon:.2f} nm^3/s, koff = {kon/Ka:.2f} s^-1")
print(f"finite binding speed and strength: {real(bake):.4f}")
print(f"acid loss {loss:.3f} s^-1: {x_loss:.4f}")
print(f"bound acid activity {active:.2f} of free: {x_active:.4f}")
print(f"volume shrinkage s = {shrink:.1f}: {x_shrink:.4f}")
print(f"native sites per group n = {native:.1f}: {x_native:.4f}")
print(f"Ea = {Ea:.1f} eV, binding enthalpy = {-B:.1f} eV")
print(f"apparent activation energy of t50 = {E_app:.3f} eV")
print(f"hotplate 1 K too hot: {x_hot:.4f}")
print(f"cube side = {side:.0f} nm, mean acid count = {N:.0f}")
print(f"counting noise: mean x = {mean:.4f}, spread = {spread:.4f}")
print(f"linear estimate of spread = {sens/np.sqrt(N):.4f}")
print(f"pattern pitch = {pitch:.0f} nm, acid from 0 to h0")
print(f"with diffusion: peak x = {fine[0]:.4f}, trough x = {fine[1]:.4f}")
print("tests ok")
```

Running it gives:

```
protected groups P0 = 3.0 nm^-3
total acid h0 = 0.05 nm^-3
catalytic constant k = 2.0 nm^3/s
binding parameter K = 4.0
association constant Ka = 1.333 nm^3
bake temperature = 383 K, time = 60 s
k h0 = 0.100 s^-1, reduced time = 6.00
beta = Ka h0 = 0.0667, bound beta/4 = 0.0167
t = 10 s: x = 0.4104, without binding 0.6321
t = 30 s: x = 0.6820, without binding 0.9502
t = 60 s: x = 0.8470, without binding 0.9975
t = 90 s: x = 0.9209, without binding 0.9999
free acid fraction at end of bake = 0.2279
x = 0.1: time = 1.27 s, without binding 1.05 s
  inhibition factor = 1.204, apparent order = 3.571
x = 0.5: time = 14.66 s, without binding 6.93 s
  inhibition factor = 2.115, apparent order = 1.667
x = 0.9: time = 79.13 s, without binding 23.03 s
  inhibition factor = 3.437, apparent order = 1.087
late rate constant k h0/(1+K) = 0.0200 s^-1
t90/t50 = 5.399, without binding 3.322
K recovered, dilute fast kinetics = 4.000
K recovered, example kinetics = 4.218
loss rate mimicking t90/t50 = 0.03246 s^-1
its t90/t50 at doubled dose = 3.921
t90 with exact equilibrium = 78.11 s
Neglected effects, x at end of bake:
reference law: 0.8470
exact binding equilibrium: 0.8498
D = 1.0 nm^2/s, capture radius = 0.5 nm
binding kon = 6.28 nm^3/s, koff = 4.71 s^-1
finite binding speed and strength: 0.8504
acid loss 0.005 s^-1: 0.8153
bound acid activity 0.05 of free: 0.8713
volume shrinkage s = 0.3: 0.8580
native sites per group n = 1.0: 0.6082
Ea = 1.0 eV, binding enthalpy = -0.3 eV
apparent activation energy of t50 = 1.158 eV
hotplate 1 K too hot: 0.8664
cube side = 10 nm, mean acid count = 50
counting noise: mean x = 0.8438, spread = 0.0304
linear estimate of spread = 0.0296
pattern pitch = 100 nm, acid from 0 to h0
with diffusion: peak x = 0.8438, trough x = 0.1449
tests ok
```
